\section*{How spin polarization weakens screening and can raise charged-impurity resistivity}

\section{A resistance rise that looks like new impurities}

Suppose that a magnetic field in the plane of a quantum well raises its resistance while the electron density stays fixed. If the data are fitted with the scattering formula for an unpolarized gas, the fit reports additional charged impurities. In the Born model worked out below, it would report 20\% more donors although none had been added. The rise comes from weaker screening. The field has aligned the spins, and a fully polarized gas has half the density of states with which to screen each charge. Aligning the spins also raises the Fermi wavevector, which in that example cancels much of the rise. The example shows the mechanism and is not a prediction: for the same donors, a phase-shift calculation given later turns the rise into a fall when exchange is left out, and an exchange estimate turns it back into a rise.

Consider one occupied subband and one valley with isotropic, parabolic mass $m$, in a medium of dielectric constant $\kappa$. The areal density $n$ and the impurities are held fixed, and the temperature is low. The number of occupied spin species is $g_s$: 2 without polarization, 1 when it is complete. Electron--electron interactions enter through linear, mean-field screening; corrections are sized later.

\section{Why the Thomas--Fermi wavevector halves}

Each spin species fills a disc of area $\pi k_F^2$, with one state per $(2\pi)^2$ of wavevector area per unit sample area. Hence
\begin{equation}
n=g_s\frac{k_F^2}{4\pi},\qquad k_F=\sqrt{\frac{4\pi n}{g_s}} .
\end{equation}
With $E=\hbar^2k^2/2m$, a species filled to energy $E$ holds $mE/(2\pi\hbar^2)$ electrons per area. Its density of states is the derivative, $D_1=m/(2\pi\hbar^2)$, independent of energy. The total is $D=g_sD_1$.

Let $U_q$ be the potential energy of an electron at in-plane wavevector $q$. A slow variation of $U$ shifts the local band edge, so the density responds by $\delta n_q=-DU_q$. For a charge sheet $\sigma_q$ at $z=0$, Poisson's equation $(\partial_z^2-q^2)\phi=-\sigma_q\delta(z)/(\varepsilon_0\kappa)$ has the solution $\phi=\sigma_qe^{-q|z|}/(2\varepsilon_0\kappa q)$. The induced electrons therefore add $e^2\delta n_q/(2\varepsilon_0\kappa q)$ to the external energy:
\begin{equation}
U_q=U_q^{\rm ext}-\frac{q_{TF}}{q}U_q,\qquad
q_{TF}=\frac{e^2D}{2\varepsilon_0\kappa}=\frac{e^2g_sm}{4\pi\varepsilon_0\kappa\hbar^2}.
\end{equation}
Density does not appear in $q_{TF}$, so taking $g_s$ from 2 to 1 halves it. Physically, one species must now supply the whole screening charge, which takes a larger potential shift.

For a unit charge at distance $d$ from the electron plane, $|U_q^{\rm ext}|=Ce^{-qd}/q$ with $C=e^2/(2\varepsilon_0\kappa)$. Solving for $U_q$ gives
\begin{equation}
|V(q)|=\frac{C\,e^{-qd}}{q+q_{TF}} .
\label{eq:V}
\end{equation}

\subsection{Partial polarization is not enough}

A Zeeman splitting $Z=g\mu_BB$ lowers one band by $Z/2$ and raises the other. While both are occupied,
\begin{equation}
n=D_1(\mu+Z/2)+D_1(\mu-Z/2)=2D_1\mu ,
\end{equation}
so $dn/d\mu=2D_1$, as at zero field. The minority band empties at $\mu=Z/2$, where $n=D_1Z$. Since the unpolarized Fermi energy is $E_F=n/(2D_1)$, this means $Z=2E_F$. Above that field $dn/d\mu=D_1$. At zero temperature the long-wavelength $q_{TF}$ thus drops in one step. Resistivity need not jump: as the minority disc shrinks, its response at shorter wavelengths weakens earlier, as shown next.

\subsection{The same screening serves every scattering angle}

Elastic scattering through angle $\theta$ transfers $q=2k_F\sin(\theta/2)\le2k_F$. First-order perturbation theory gives the static response $\delta n_q=-\Pi U_q$, with
\begin{equation}
\Pi(q)=g_s\,\mathrm{P}\!\!\int\!\frac{d^2k}{(2\pi)^2}\frac{2f_k}{E_{k+q}-E_k},
\end{equation}
where $f_k$ is the occupation; the two perturbation terms are equal after relabelling $k$. Take $q$ along $x$, so that $E_{k+q}-E_k=(\hbar^2q/m)(k_x+q/2)$. Integration over $k_y$ gives the chord $2\sqrt{k_F^2-k_x^2}$, and
\begin{equation}
\Pi=\frac{g_sm}{\pi^2\hbar^2q}I,\qquad
I=\mathrm{P}\!\!\int_{-k_F}^{k_F}\!\frac{\sqrt{k_F^2-x^2}}{x+a}dx,\quad a=\frac q2 .
\end{equation}
Write $k_F^2-x^2=(k_F^2-a^2)+(a-x)(a+x)$ and divide by $(x+a)\sqrt{k_F^2-x^2}$. The second term integrates to $\pi a$. The first contains
\begin{equation}
K=\mathrm{P}\!\!\int_{-k_F}^{k_F}\!\frac{dx}{(x+a)\sqrt{k_F^2-x^2}} .
\end{equation}
Setting $x=k_F\cos\varphi$, $t=\tan(\varphi/2)$ and $\alpha=a/k_F$ gives
\begin{equation}
K=\frac1{k_F}\,\mathrm{P}\!\!\int_0^\infty\frac{2\,dt}{(1+\alpha)-(1-\alpha)t^2}.
\end{equation}
For $\alpha<1$, rescaling $t$ makes this proportional to $\mathrm{P}\int_0^\infty du/(1-u^2)$. The substitution $u\to1/u$ turns the part below 1 into minus the part above it, so $K=0$. Then $I=\pi q/2$ and $\Pi=g_sm/(2\pi\hbar^2)=D$. For $\alpha>1$ the integral is $K=\pi/\sqrt{a^2-k_F^2}$, which gives $\Pi=D[1-\sqrt{1-(2k_F/q)^2}]$. Equation~(\ref{eq:V}) therefore covers all scattering angles at zero temperature, in both end states.

\section{From screening to resistivity}

For random, uncorrelated impurities of areal density $n_i$, the rates add. The golden rule, weighted by the fraction of forward momentum lost, is
\begin{align}
\frac1\tau&=\frac{2\pi n_i}{\hbar}\int\!\frac{d^2k'}{(2\pi)^2}|V(q)|^2(1-\cos\theta)\,\delta(E_k-E_{k'})\nonumber\\
&=\frac{2\pi n_i}{\hbar}D_1\langle|V|^2(1-\cos\theta)\rangle
=\frac{n_im}{\hbar^3}\langle|V|^2(1-\cos\theta)\rangle ,
\label{eq:rate}
\end{align}
where the brackets average over angle, and $\rho=m/(ne^2\tau)$. The density of final states is $D_1$ in both cases, because the impurity conserves spin. The change comes from $q_{TF}$ and $k_F$.

Let $x=\sin(\theta/2)$. Then $q=2k_Fx$, $1-\cos\theta=2x^2$ and $d\theta=2dx/\sqrt{1-x^2}$. Averaging over $0<\theta<\pi$ gives
\begin{equation}
\frac1\tau=\frac{n_imC^2}{4\hbar^3k_F^2}\,\frac4\pi\int_0^1\!\frac{x^2e^{-4k_Fdx}}{\sqrt{1-x^2}\,(x+s)^2}dx,\qquad s=\frac{q_{TF}}{2k_F}.
\label{eq:J}
\end{equation}

\subsection{Charges in the electron plane}

For $d=0$, call the expression after the prefactor $J(s)$. Polarization doubles $k_F^2$ and takes $s$ to $s/(2\sqrt2)$, so
\begin{equation}
R=\frac{\rho_{\rm pol}}{\rho_{\rm unpol}}=\frac{J(s/2\sqrt2)}{2J(s)} .
\end{equation}
For weak screening, $J\to(4/\pi)(\pi/2)=2$ and $R\to1/2$: faster electrons are harder to deflect. For strong screening, $J\to(4/\pi)(\pi/4)/s^2=1/s^2$ and $R\to8/2=4$: the screened potential has doubled, and its square counts. Evaluated at 60 values of $s$ from $10^{-3}$ to $10^3$, $R$ rises from each value to the next. It passes 1 at $s=0.587$.

With $a_B=4\pi\varepsilon_0\kappa\hbar^2/(me^2)$ and $r_s=1/(a_B\sqrt{\pi n})$, the unpolarized gas has $q_{TF}=2/a_B$ and $k_F=\sqrt{2\pi n}$, hence $s=r_s/\sqrt2$. The crossover is at $r_s=0.83$. Within the Born approximation, more dilute gases lie on the side where resistivity rises.

\subsection{Distant charges}

For $k_Fd\gg1$ the exponential confines the integral to small $x$, where $\sqrt{1-x^2}\to1$. If also $q_{TF}d\gg1$, then $x+s\to s$. Using $\int_0^\infty x^2e^{-bx}dx=2/b^3$ with $b=4k_Fd$,
\begin{equation}
\frac1\tau\to\frac{n_imC^2}{\pi\hbar^3k_F^2}\,\frac{4k_F^2}{q_{TF}^2}\,\frac{2}{64k_F^3d^3}
=\frac{n_imC^2}{8\pi\hbar^3q_{TF}^2k_F^3d^3}.
\end{equation}
Polarization multiplies this by $4\times2^{-3/2}=\sqrt2$. If instead $q_{TF}d\ll1$, the integral is $1/b$, the rate varies as $k_F^{-3}$, and $R\to2^{-3/2}=0.35$. A distant charge transfers momentum of order $1/d$, and a larger $k_F$ makes that a smaller angle.

\section{How large: a narrow AlAs well}

Take a 4.5 nm AlAs well in which the occupied valley has its long axis along growth, so that the in-plane mass is isotropic. Rough typical parameters are $m=0.2\,m_e$, growth mass $1.1\,m_e$, $\kappa=10$ and $g=2$. Choose $n=10^{11}$ cm$^{-2}$, an equal density of ionized donors at $d=10$ nm, and 0.3 K.

Then $a_B=2.646$ nm and $q_{TF}=2/a_B=0.756$ nm$^{-1}$, falling to 0.378 nm$^{-1}$. The Fermi wavevector $\sqrt{2\pi\times10^{15}}$ m$^{-1}=0.079$ nm$^{-1}$ rises to 0.112 nm$^{-1}$. Since $E_F=1.20$ meV, full polarization needs $B=2E_F/(g\mu_B)=20.7$ T; the example uses 25 T. Summing thermal occupations over the states of a periodic box 5000 nm wide gives $q_{TF}=0.756$ nm$^{-1}$ both at zero field and at half the polarizing field, and 0.378 nm$^{-1}$ at 25 T.

Equation~(\ref{eq:J}) gives $\tau=2.79$ ps before and 2.32 ps after polarization. The mobility $e\tau/m$ falls from about 24,500 to 20,400 cm$^2$/Vs, and $\rho$ rises from 2540 to 3060 $\Omega$ per square. Halving $q_{TF}$ at fixed $k_F$ would multiply $\rho$ by 3.18; raising $k_F$ then multiplies it by 0.379. The product is 1.20.

The Born ratio is 2.49 for charges in the plane, 1.59 at 5 nm, 1.20 at 10 nm, 1.11 at 20 nm, 1.30 at 50 nm and 1.39 at 200 nm. The late rise follows from the finite momentum transfer. The weight $q^2e^{-2qd}$ has mean $q=3/(2d)$, so $R\approx2^{-3/2}[(q+q_{TF})/(q+q_{TF}/2)]^2$, with the unpolarized $q_{TF}$. This estimate gives 1.31 at 50 nm and 1.39 at 200 nm, and tends to $\sqrt2$.

\section{Does the rise survive a better calculation?}

The Born approximation ignores the sign of the impurity charge. To go beyond it, solve the radial Schr\"odinger equation in the linearly screened potential. Beyond Born order, momentum transfers above $2k_F$ also enter, so the real-space potential is built from Eq.~(\ref{eq:V}) with $q_{TF}$ replaced by $q_{TF}\Pi(q)/D$. A phase shift $\delta_l$ multiplies the outgoing part of partial wave $l$ by $e^{2i\delta_l}$. Subtracting the incident wave leaves
\begin{equation}
\frac{d\sigma}{d\theta}=\frac2{\pi k_F}\Big|\sum_{l=-\infty}^{\infty} a_le^{il\theta}\Big|^2,\qquad a_l=e^{i\delta_l}\sin\delta_l ,
\end{equation}
where the prefactor comes from the asymptotic Bessel amplitude $\sqrt{2/\pi k_Fr}$. Weighting by $1-\cos\theta$ and integrating gives $(4/k_F)\sum_l[|a_l|^2-\mathrm{Re}\,a_l^*a_{l+1}]$. Share each $|a_l|^2$ equally between neighbouring pairs and use $\sin^2\alpha+\sin^2\beta-2\sin\alpha\sin\beta\cos(\alpha-\beta)=\sin^2(\alpha-\beta)$. Since $\delta_{-l}=\delta_l$,
\begin{equation}
\sigma_{tr}=\frac4{k_F}\sum_{l\ge0}\sin^2(\delta_l-\delta_{l+1}),\qquad \frac1\tau=n_i\frac{\hbar k_F}{m}\sigma_{tr}.
\end{equation}
With the 10 nm potential reduced to 5\% of its strength and the two signs averaged, this agrees with Eq.~(\ref{eq:rate}) within 2\% in both spin states. At full strength the resistivity ratios are as follows, with a numerical uncertainty of about 2\% in the phase-shift columns:

\begin{center}
\begin{tabular}{cccc}
$d$ (nm) & Born & donors & acceptors\\
5 & 1.59 & 0.71 & 2.77\\
10 & 1.20 & 0.79 & 1.74\\
20 & 1.11 & 1.10 & 1.15
\end{tabular}
\end{center}

For the donors of the example, at 10 nm, the predicted rise becomes a fall. Screening has still weakened, but the scattering no longer follows the square of the potential. The fall depends on the reduced response at $q>2k_F$: with a constant $q_{TF}$ at all $q$, the donor ratio is 1.01 at both 5 and 10 nm. At 20 nm all three calculations give a rise of 10--15\%.

Linear screening limits what the table can show. In the plane directly below or above the charge, it requires a density change of about $2.2n$ for $d=5$ nm, $1.0n$ for 10 nm and $0.3n$ for 20 nm. Near an acceptor at 5 nm the electron density would have to be negative. The 5 and 10 nm rows therefore show how sensitive the ratio is to the sign of the charge; they are not reliable values.

Exchange acts on the screening itself. The Hubbard local-field estimate replaces $q_{TF}$ by $q_{TF}(1-G)$, with $G=q/(g_s\sqrt{q^2+k_F^2})$, because electrons of like spin avoid one another. It moves the Born ratio at 10 nm from 1.20 to 2.35, and at 20 nm from 1.11 to 1.77, so the size of the rise remains uncertain at 20 nm too. The two corrections pull in opposite directions for donors. Putting the Hubbard factor into the phase-shift potential gives donor ratios of about 1.0, 1.1 and 1.7 at 5, 10 and 20 nm. Because linear screening is unreliable at 10 nm, these estimates do not settle the sign of the change there.

Other corrections to the clean, thin-layer model are smaller. For donors at 10 nm, finite well thickness changes the Born ratio from 1.203 to 1.199. The in-plane field raises the mass across it by 1.4\%. At 0.3 K the unpolarized response at $2k_F$ is 8\% below its zero-temperature value, but the factor $e^{-4k_Fd}=0.04$ suppresses backscattering, and thermal averaging moves the Born ratio only from 1.203 to about 1.185. The minority fraction at 25 T is about $4\times10^{-11}$.

Interface roughness matters more. A width fluctuation $\Delta$ shifts the hard-wall level $\pi^2\hbar^2/(2m_zL^2)$ by $\pi^2\hbar^2\Delta/(m_zL^3)$ in magnitude, where $L$ is the well width and $m_z$ the growth mass. For an assumed width fluctuation with correlation $\Delta^2e^{-r^2/\Lambda^2}$, $\Delta=0.28$ nm and $\Lambda=5$ nm, the Born contribution rises from 201 to 856 $\Omega$ per square. Adding it to the impurity part gives 2746 and 3917 $\Omega$ per square, a ratio of 1.43. Roughness then supplies about 56\% of the increase. A hard wall overstates the level shift: finite barriers of 100--400 meV with the same mass scale the roughness resistivity by 0.24--0.48, which lowers that share to about 23--38\%.

Compared with a real narrow AlAs well, the masses and $\kappa$ are representative, while the donor distance and roughness are choices. The assumptions most at risk are Born scattering and linear mean-field screening, since $r_s=6.7$ is large; the estimates above move the 10 nm ratio anywhere from 0.8 to 2.4. At this $r_s$, interactions are also expected to lower the polarizing field well below its bare value, and correlated donor positions would change the scattering rate. The donors are also dense: before polarization their potential, screened with the full $\Pi(q)$, has an rms value of about $0.66E_F$, so treating them as independent scatterers is rough. The figures are model results, not device predictions.

\section{What to do about it}

\begin{itemize}
\item Keep the density fixed and verify it independently. Fit the polarized state with $g_s=1$ in both $q_{TF}$ and $k_F$; changing one alone gives the wrong factor.
\item Do not read a resistance rise as an impurity count. In the Born example, an unpolarized fit would return $1.20\times10^{11}$ cm$^{-2}$ instead of $1.00\times10^{11}$ cm$^{-2}$.
\item Follow the field dependence well past full polarization. In this model $q_{TF}$ and $k_F$ stop changing once thermal rounding is over, which in the example at 0.3 K takes about 1 T above the polarizing field. A drift that continues beyond that needs another cause, such as the orbital effect of the field.
\item Identify the sign and distance of the charges before predicting the direction of the change. For this density and material, and without the exchange correction, moving them from 10 to 20 nm brings the Born and phase-shift ratios together.
\item Do not expect to reach the in-plane-charge crossover by field in this material. For charges at the centre of the 4.5 nm well, the Born model with the layer thickness included puts it near $1.6\times10^{12}$ cm$^{-2}$, where the bare polarizing field, proportional to $n$, would be about 330 T. The zero-thickness formula gives $6.6\times10^{12}$ cm$^{-2}$, but in a hard-wall well a second subband would already be occupied at that density.
\end{itemize}

The numerical output below lists the remaining intermediate values.

\section*{Table of computed values}
\begin{verbatim}
in-plane mass 0.20 m_e, growth mass 1.10 m_e
kappa 10.0, g factor 2.0, well width 4.5 nm
electron density 1.00e+11 cm^-2, donors 1.00e+11 cm^-2
donor distance 10.0 nm, temperature 0.30 K, field 25.0 T
effective Bohr radius 2.646 nm, r_s 6.74
unpolarized E_F 1.197 meV, T_F 13.89 K
bare full-polarization field 20.68 T
q_TF unpolarized 0.7559, polarized 0.3779 nm^-1
k_F unpolarized 0.0793, polarized 0.1121 nm^-1
q_TF/2k_F unpolarized 4.768, polarized 1.686
box sum, 0 T: q_TF 0.7559 nm^-1, minority 5.00e-01
box sum, half field: q_TF 0.7559 nm^-1, minority 2.50e-01
box sum, 25 T: q_TF 0.3780 nm^-1, minority 4.25e-11
box sum, 25 T: majority Fermi energy / E_F 2.0000
unpolarized: tau 2.789 ps, rho 2544.6 ohm/square
unpolarized: mobility 24528 cm2/Vs, k_F*path 10.1
polarized: tau 2.318 ps, rho 3061.2 ohm/square
polarized: mobility 20389 cm2/Vs, k_F*path 16.9
Born resistivity ratio 1.203
factor from halved q_TF alone 3.178
further factor from raised k_F 0.379
Born ratio, charges at 0 nm: 2.488
Born ratio, charges at 5 nm: 1.588
Born ratio, charges at 10 nm: 1.203
Born ratio, charges at 20 nm: 1.108
Born ratio, charges at 50 nm: 1.299
Born ratio, charges at 200 nm: 1.386
in-plane charges: crossover q_TF/2k_F 0.5867, r_s 0.8298
crossover density for this material 6.60e+12 cm^-2
phase shifts 5 nm: ratio donor 0.712, acceptor 2.772, Born 1.588
  donor section/Born: unpolarized 1.667, polarized 0.747
  acceptor section/Born: unpolarized 0.291, polarized 0.508
phase shifts 10 nm: ratio donor 0.790, acceptor 1.738, Born 1.203
  donor section/Born: unpolarized 1.082, polarized 0.711
  acceptor section/Born: unpolarized 0.791, polarized 1.142
phase shifts 20 nm: ratio donor 1.099, acceptor 1.153, Born 1.108
  donor section/Born: unpolarized 0.869, polarized 0.862
  acceptor section/Born: unpolarized 1.156, polarized 1.203
ratio with Hubbard local field 2.353
ratio with finite well thickness 1.199
orbital mass ratio across the field at 25 T 1.0144
unpolarized response at 2k_F, 0.3 K, relative to 0 K 0.9212
assumed roughness: height 0.28 nm, length 5.0 nm
roughness rho: unpolarized 201.1, polarized 856.1 ohm/square
\end{verbatim}
